\section*{Hydroxyl spacing on a surface and the room for a precursor}

\section*{Question}

I am working on an exercise about the first precursor pulse in atomic layer deposition. A surface carries 4.6 hydroxyl groups per square nanometre. I am asked to show that the mean spacing on a square lattice is 0.47 nm, and then to compare it with the diameter of a precursor of my choice. I chose a round 0.70 nm, which I believe is roughly the size of trimethylindium, a precursor for In$_2$O$_3$.

My first attempt was $1/4.6=0.217$, which is not 0.47. A square root seems to repair it, but I cannot justify the root. A square also has four corners, so should I not count four hydroxyls per square?

I am also unsure what the comparison tells me. The precursor is wider than the spacing, so not every hydroxyl can react. Can I say what fraction can? And does any of this survive if the hydroxyls do not really sit on a square lattice?

\section*{Answer}

\subsection*{From density to spacing}

Your 0.217 is a correct number with a different meaning. A density $\sigma$ counts sites per area, so its reciprocal is an area per site:
\begin{equation}
A=\frac{1}{\sigma}=\frac{1}{4.6\ \mathrm{nm^{-2}}}=0.217\ \mathrm{nm^2}.
\end{equation}
The unit shows that this cannot be a spacing. A length must be extracted from the area, and that requires an assumption about how the sites are arranged.

Take a square lattice with nearest-neighbour spacing $a$. Each small square does have four hydroxyls at its corners, but each corner is shared by four squares, so a square owns $4\times\frac14=1$ hydroxyl. To see the same thing without sharing, count the sites on a patch of $N\times N$ squares, edges included. There are $(N+1)^2$ sites on an area $(Na)^2$, so
\begin{equation}
\frac{(N+1)^2}{(Na)^2}=\frac{1}{a^2}\left(1+\frac1N\right)^2
\;\longrightarrow\;\frac{1}{a^2}
\qquad (N\to\infty).
\end{equation}
For $N=1$ the factor $(1+1/N)^2$ is 4, which is your four hydroxyls per square. It is an edge effect and disappears on a large surface. Therefore $\sigma=1/a^2$, and taking the positive root gives
\begin{equation}
a=\frac{1}{\sqrt{\sigma}}=\sqrt{0.217\ \mathrm{nm^2}}=0.466\ \mathrm{nm}\approx0.47\ \mathrm{nm}.
\label{eq:a}
\end{equation}
As a check in the opposite direction, counting the points of a lattice with this spacing inside a circle of radius 100 nm gives 4.602 nm$^{-2}$. The small excess over 4.6 comes from the edge of the circle.

The root also softens errors in the density. Differentiating $a=\sigma^{-1/2}$ gives
\begin{equation}
\frac{\mathrm{d}a}{a}=-\frac12\,\frac{\mathrm{d}\sigma}{\sigma},
\end{equation}
so a density that is one per cent too high makes the spacing half a per cent too low.

\subsection*{Comparing with the precursor}

Now a model of the molecule is needed. Let it be a hard disc of diameter $d$, lying on a flat surface and centred on the hydroxyl with which it reacts. Two discs may touch but not overlap, so two hydroxyls can both react only if their separation is at least $d$. With your choice,
\begin{equation}
\frac{d}{a}=\frac{0.70\ \mathrm{nm}}{0.466\ \mathrm{nm}}=1.50 .
\end{equation}
The disc is one and a half spacings wide, and neighbouring hydroxyls cannot both react. They could if $d\le a$, which by \eqref{eq:a} means
\begin{equation}
\sigma\le\frac{1}{d^2}=2.04\ \mathrm{nm^{-2}} .
\end{equation}
Your surface has more than twice that density.

It is tempting to divide 2.04 by 4.6 and call the result the reacted fraction. That would be the fraction if the discs formed their own square array with spacing $d$, regardless of where the hydroxyls are. In this model they must sit on hydroxyls, and the available separations are
\begin{equation}
r_{mn}=a\sqrt{m^2+n^2},\qquad m,n\ \text{integers, not both zero}.
\end{equation}
The shortest are $a=0.466$ nm along a side, $\sqrt2\,a=0.659$ nm along a diagonal, and $2a=0.933$ nm to the second site along a row. (The last digits follow from the unrounded $a$.) If $|m|$ or $|n|$ is at least 2, then $r_{mn}\ge 2a$. Since
\begin{equation}
\sqrt2\,a<d<2a ,
\end{equation}
a reacted hydroxyl blocks its four side neighbours and its four diagonal neighbours, and no others.

\subsection*{The largest fraction that can react}

Divide the lattice into blocks of $2\times2$ sites. Any two sites in one block are side or diagonal neighbours, so a block holds at most one disc. This gives an upper bound of one site in four. The bound is reached by occupying the same corner of every block: the occupied sites then form a square lattice of spacing $2a$, which is larger than $d$. Hence
\begin{equation}
f_{\max}=\frac14,\qquad
f_{\max}\,\sigma=\frac{4.6\ \mathrm{nm^{-2}}}{4}=1.15\ \mathrm{nm^{-2}} .
\label{eq:quarter}
\end{equation}

A smaller disc, with $a<d\le\sqrt2\,a$, blocks side neighbours only. Divide the lattice into pairs of adjacent sites. Each pair holds at most one disc, so at most half of the sites react, and a chessboard pattern reaches one half. Together,
\begin{equation}
f_{\max}=
\begin{cases}
1, & d\le a,\\[2pt]
\tfrac12, & a<d\le\sqrt2\,a,\\[2pt]
\tfrac14, & \sqrt2\,a<d\le 2a .
\end{cases}
\label{eq:steps}
\end{equation}
An exact integer optimization on a periodic patch of $6\times6$ sites, given the distances alone, also returns 0.25 for $d=0.70$ nm and 0.50 for $d=0.60$ nm.

The steps in \eqref{eq:steps} carry a warning. Your diameter exceeds the diagonal separation by only $0.70-0.659=0.041$ nm, a small margin for a diameter that is only roughly known. With $\sigma$ held at 4.6 nm$^{-2}$, reducing $d$ from 0.70 to 0.60 nm doubles the largest coverage from 1.15 to 2.30 nm$^{-2}$. The statement that neighbouring hydroxyls on the lattice cannot each carry a precursor is much safer than the fraction $\frac14$.

\subsection*{A bound that does not need the lattice}

There is a limit that holds for any arrangement of hydroxyls, and even if the discs shift sideways from them. It follows from how densely equal discs can be packed.

Suppose the discs cover a large surface and no further disc can be added; adding discs only raises the density, so this case is enough for an upper bound. Join the disc centres into triangles such that no centre lies inside the circumscribed circle of any triangle (a Delaunay triangulation). Let $R$ be the radius of one such circle. If $R\ge d$, its centre would be at least $d$ from every disc centre, and another disc would fit there. So $R<d$.

Let $\alpha$ be the smallest angle of the triangle and $s$ the side opposite to it. Since discs do not overlap, $s\ge d$, and the sine rule $s=2R\sin\alpha$ gives
\begin{equation}
\sin\alpha=\frac{s}{2R}\ge\frac{d}{2R}>\frac12 .
\end{equation}
The smallest angle of a triangle is at most $60^\circ$, so $30^\circ<\alpha\le60^\circ$. The other two angles are also above $30^\circ$, which leaves less than $120^\circ$ for the largest angle $\gamma$. The largest angle is at least $60^\circ$, so $\sin\gamma\ge\sqrt3/2$. The two sides that enclose it are each at least $d$, and the area of the triangle obeys
\begin{equation}
A_\triangle\ge\frac12\,d^2\sin\gamma\ge\frac{\sqrt3}{4}\,d^2 .
\end{equation}
It remains to count triangles. The angles of each triangle add up to $\pi$ and the angles around each centre to $2\pi$, so apart from edge effects there are two triangles per disc. Each disc therefore needs an area of at least $\frac{\sqrt3}{2}d^2$, and the density $n$ of discs satisfies
\begin{equation}
n\le\frac{2}{\sqrt3\,d^2}=2.36\ \mathrm{nm^{-2}},\qquad
\frac{n}{\sigma}\le\frac{2.36}{4.6}=0.51 .
\label{eq:pack}
\end{equation}
Equality belongs to the triangular array of touching discs. If each disc consumes one hydroxyl, at most about half of the hydroxyls can react with discs of 0.70 nm. If one precursor can react with two hydroxyls, \eqref{eq:pack} still limits the number of precursors, but no longer the fraction of hydroxyls consumed.

Between the fractions 0.25 and 0.51 lies the effect of forcing the discs onto square-lattice sites. How much of that gap can be recovered by tilting bonds depends on how far each molecule can lean, which this model does not contain.

\subsection*{What if the hydroxyls are not on a square lattice?}

\paragraph{Triangular lattice.} Let the spacing be $b$. The cell is a rhombus with sides $b$ and an angle of $60^\circ$. It owns one site, and its area is $b^2\sin60^\circ=\frac{\sqrt3}{2}b^2$. Setting this equal to $1/\sigma$ gives
\begin{equation}
b=\sqrt{\frac{2}{\sqrt3\,\sigma}}=0.501\ \mathrm{nm}.
\end{equation}
This is only slightly above 0.466 nm, but the largest fraction changes. The second-neighbour distance $\sqrt3\,b$ is larger than 0.70 nm, so a disc blocks only its nearest neighbours. Consider the small triangles of adjacent sites that point upwards. Each holds at most one disc, each site belongs to three of them, and there are as many of them as there are sites. So at most one site in three reacts, and the sublattice with spacing $\sqrt3\,b$ reaches this limit. At the same density and diameter, the pattern alone has changed $\frac14$ into $\frac13$.

\paragraph{Random sites.} Now place the hydroxyls independently and uniformly, $N$ others on an area $S$ with $N/S=\sigma$. The probability that none of them lies within a distance $r$ of a given hydroxyl is
\begin{equation}
P(r)=\left(1-\frac{\pi r^2}{S}\right)^{N}\longrightarrow e^{-\pi\sigma r^2}
\qquad(S\to\infty,\ \sigma\ \text{fixed}).
\end{equation}
This is the probability that the nearest-neighbour distance exceeds $r$. The probability density of that distance is $-P'(r)$, and integration by parts gives its mean:
\begin{equation}
\langle r\rangle=-\int_0^\infty rP'(r)\,\mathrm{d}r=\int_0^\infty P(r)\,\mathrm{d}r .
\end{equation}
The boundary term $-rP(r)$ vanishes at both ends. With $\int_0^\infty e^{-kr^2}\mathrm{d}r=\frac12\sqrt{\pi/k}$ and $k=\pi\sigma$,
\begin{equation}
\langle r\rangle=\frac{1}{2\sqrt\sigma}=0.233\ \mathrm{nm}.
\end{equation}
A sample of 40\,000 random sites gives 0.233 nm as well. This is half the square-lattice value at the same density. So the phrase ``mean spacing'' in your exercise needs care: $1/\sqrt\sigma$ is the side of the square that each hydroxyl would own, not the average distance to the nearest neighbour on a disordered surface. Real hydroxyls also have a size and cannot come arbitrarily close, so independent random placement is itself an idealization.

\subsection*{Molecules do not arrive in the best order}

The fraction $\frac14$ requires the discs to be coordinated across the surface, for example by all choosing the same corner of their blocks. If molecules arrive at random and stay where they react, they leave gaps too small for another disc. The process stops when each hydroxyl is either occupied or blocked. A disc accounts for at most nine sites, its own and eight neighbours, so on the square lattice the final fraction lies between $\frac19$ and $\frac14$.

A row of sites shows how to calculate such a final fraction. Let each disc block only the two adjacent sites, and let arrivals occur at unit rate per site. Let $E_n(t)$ be the probability that $n$ consecutive sites are all empty. For $n\ge2$, an arrival on one of the $n-2$ inner sites succeeds whenever the run is empty; an arrival on either end site also needs the next site outside to be empty. Thus
\begin{equation}
\frac{\mathrm{d}E_n}{\mathrm{d}t}=-(n-2)E_n-2E_{n+1}.
\end{equation}
Try $E_n=e^{-(n-2)t}\varphi(t)$ with $\varphi(0)=1$. The first term on the right cancels the derivative of the exponential, and since $E_{n+1}=e^{-t}E_n$, what remains is
\begin{equation}
\frac{\mathrm{d}\varphi}{\mathrm{d}t}=-2e^{-t}\varphi
\quad\Rightarrow\quad
\varphi=\exp\!\left[-2(1-e^{-t})\right].
\end{equation}
A site becomes occupied at the rate $E_3=e^{-t}\varphi$, because it and both its neighbours must be empty. With $u=1-e^{-t}$, the final fraction is
\begin{equation}
\int_0^\infty E_3\,\mathrm{d}t=\int_0^1e^{-2u}\,\mathrm{d}u=\frac{1-e^{-2}}{2}=0.432 ,
\end{equation}
compared with a best possible $\frac12$. A simulated row of 20\,000 sites gives 0.433.

The same simulation on a square lattice of 40\,000 sites, with $d=0.70$ nm, stops at a fraction of 0.186, or 0.86 nm$^{-2}$, instead of the ordered 1.15 nm$^{-2}$. On 40\,000 random sites of the same density it stops at 0.213, or 0.98 nm$^{-2}$. In these runs disorder in the sites slightly raises the final coverage, although it halves the mean nearest-neighbour distance. The sign of this effect is not general. For $d=0.60$ nm the square lattice fills to about 0.36 and random sites only to about 0.27, and for $d=0.70$ nm a triangular lattice fills to about 0.23, above the random value. A short mean distance therefore does not by itself imply a low coverage.

\subsection*{How this relates to a real surface}

The density of 4.6 nm$^{-2}$ is typical of fully hydroxylated silica, and 0.70 nm is a rough size for trimethylindium, so your numbers are reasonable inputs for a simple model of the first pulse of In$_2$O$_3$ growth on such silica. Later pulses meet a surface that is partly silica and partly covered by indium species, so its hydroxyl density can differ. One assumption that needs care is the fixed disc. When trimethylindium reacts with a hydroxyl it can release a methyl group as methane, and what stays behind is smaller than the molecule that arrived. If 0.60 nm is taken as an illustration of the reduced footprint, the ordered limit rises from 1.15 to 2.30 nm$^{-2}$. The arriving molecule is still 0.70 nm wide, so it touches a bound fragment at $(0.70+0.60)/2=0.65$ nm. This is only 0.009 nm below the diagonal separation, so the rise is fragile. Random arrival works in the other direction, from 1.15 to 0.86 nm$^{-2}$ at the original diameter. These are model coverages, not measured ones. They count precursors, not consumed hydroxyls. On a disordered surface many hydroxyls lie much closer together than the lattice spacing (for random sites $1-P(r)=0.85$ at $r=0.36$ nm), and one indium atom may then bind to two of them. They suggest a coverage of the order of one precursor per square nanometre, but the model cannot supply an error bar for a real surface.

Temperature matters too, because strong heating removes hydroxyls from silica. If half are lost and the rest are again described by a square lattice, the spacing grows by $\sqrt2$ to 0.659 nm, still less than 0.70 nm. By \eqref{eq:steps}, half of the remaining 2.30 nm$^{-2}$ can then react, which is again 1.15 nm$^{-2}$. Here half the hydroxyls allow the same largest coverage, because the allowed fraction doubles as the density halves. This is not a general rule. On a square lattice with a density of 2.04 nm$^{-2}$, the spacing equals the diameter, every hydroxyl can react, and the largest coverage is 2.04 nm$^{-2}$. These figures compare different ideal lattices; they do not predict what heating does to one surface. If some hydroxyls are removed and the others stay in place, the largest coverage cannot rise, because every arrangement of discs that is still possible was already possible before. In this model the limit depends on how the lattice fits the disc, not on the size of the precursor alone.

For the exercise itself, you can write that $a=1/\sqrt\sigma=0.47$ nm, that a precursor of 0.70 nm is 1.5 times as wide, and that adjacent hydroxyls on the square lattice therefore cannot both react. If you add the fraction $\frac14$, state the hard disc and the square lattice with it. The main numerical values are listed in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Hydroxyl density: 4.6 nm^-2
Area per hydroxyl: 0.217 nm^2
Square-lattice spacing: 0.466 nm
Spacing to two figures: 0.47 nm
Density counted in large circle: 4.602 nm^-2
Chosen precursor diameter: 0.70 nm
Diameter / spacing: 1.50 (no unit)
Diagonal separation: 0.659 nm
Diameter minus diagonal: 0.041 nm
Twice the spacing: 0.933 nm
Density at which spacing = diameter: 2.04 nm^-2
Largest lattice fraction: 0.25 (no unit)
Largest lattice coverage: 1.15 nm^-2
Close-packed disc density: 2.36 nm^-2
Close-packed limit / hydroxyls: 0.51 (no unit)
Smaller disc diameter: 0.60 nm
Largest fraction, smaller disc: 0.50 (no unit)
Largest coverage, smaller disc: 2.30 nm^-2
Triangular-lattice spacing: 0.501 nm
Random sites, mean neighbour, formula: 0.233 nm
Random sites, mean neighbour, sampled: 0.233 nm
Chain filling, sampled: 0.433 (no unit)
Chain filling, exact: 0.432 (no unit)
Random-order fraction, square sites: 0.186 (no unit)
Random-order coverage, square sites: 0.86 nm^-2
Random-order fraction, random sites: 0.213 (no unit)
Random-order coverage, random sites: 0.98 nm^-2
Halved hydroxyl density: 2.30 nm^-2
Spacing at halved density: 0.659 nm
\end{verbatim}
